The three-isotope exponent of equilibrium fractionation

1. Premises and conventions

I consider an element with three isotopes of masses m₁ < m₂ < m₃, distributed between two substances A and B at temperature T. For j = 2, 3 let R_j be the number of atoms of isotope j in a substance divided by the number of atoms of isotope 1 in it. I define the fractionation factors α_j and, where α₃ ≠ 1, the three-isotope exponent θ by

α_j = R_j(A)/R_j(B),   θ = ln α₂ / ln α₃.   (1)

Interchanging A and B reverses the sign of both logarithms and leaves θ unchanged. I write x = 1/m, y = 1/√m and τ = ħ/(k_B T). The symbol Δ means the value in A minus the value in B. I shall need two combinations of the masses, both between 0 and 1:

θ∞ = (x₁ − x₂)/(x₁ − x₃),   θ₀ = (y₁ − y₂)/(y₁ − y₃).   (2)

My premises are these.

(i) A and B are ideal gases in exchange equilibrium. Each molecule stays in one nondegenerate electronic state, and its nuclei move on a smooth Born–Oppenheimer potential V that is independent of their masses and spins.

(ii) A molecule holds n atoms of the element, on sites that are carried into one another by rotations of its equilibrium structure. Isotopes 2 and 3 are dilute, and I work to first order in their abundances, so that a molecule contains at most one rare atom. Every other element is present as a single isotope.

(iii) The thermal energy is large compared with the rotational constants. I therefore count the permutation symmetry of identical nuclei in its classical form: the partition function carries the product g of the nuclear spin multiplicities, divided by the symmetry number σ.

(iv) From section 4 on, the molecule is a rigid rotor with harmonic vibrations about a minimum of V. Translation and rotation are classical and the vibrations are quantized. The substituted atom is bound, in the sense that its own force constants are not all zero.

2. Spin, symmetry and the classical mass factor cancel

By (iii) the molecular partition function is Q = (g/σ)Q°, where Q° belongs to labelled, spinless nuclei and energies are measured from the minimum of V. In the classical limit the momentum integrals in Q° are Gaussian, and they give

Q_cl = Z ∏_i [m_i k_B T/(2πħ²)]^(3/2).   (3)

The product runs over the nuclei. Z is the integral of exp(−V/k_B T) over their positions, which by (i) contains no mass. I collect the quantum effects in a function Φ, defined by Q° = Q_cl exp(−Φ). I regard Φ as a function of the mass m on one chosen site s, with isotope 1 on the other n − 1 sites, and define the reduced partition function ratio β_j by

ln β_j = Φ(m₁) − Φ(m_j).   (4)

Putting isotope j on site s changes four factors of Q. The spin weight is multiplied by (2I_j + 1)/(2I₁ + 1), where I denotes the nuclear spin. The rotations that remain symmetries are those that leave site s in place. By (ii) and the orbit–stabilizer theorem they make up the fraction 1/n of the original group, so σ is divided by n. The classical factor (3) is multiplied by (m_j/m₁)^(3/2), and exp(−Φ) is multiplied by β_j. Together,

Q_j/Q₁ = n [(2I_j + 1)/(2I₁ + 1)] (m_j/m₁)^(3/2) β_j.   (5)

Let N₁ count the unsubstituted molecules of a substance and N_j those with one atom of isotope j. The law of mass action for the exchange A₁ + B_j ⇌ A_j + B₁ says that N_j/N₁ in A, divided by N_j/N₁ in B, equals the corresponding quotient of the ratios (5). To first order in the abundances R_j = N_j/(nN₁), and this n removes the n in (5). The spin factor and the mass factor are the same in A and B and cancel in the quotient. What remains is

ln α_j = ln β_j(A) − ln β_j(B).   (6)

Under (i) to (iii), then, the nuclear spins do not enter θ, even if the three isotopes have different spins. Classical nuclei have Φ = 0 and do not fractionate at all.

It will be useful to have an exponent for a single substance as well. I set

L = ln β₃,   κ = ln β₂ / ln β₃.   (7)

3. The leading quantum correction

I use the Wigner–Kirkwood expansion. It applies to a smooth potential that confines the internal coordinates strongly enough for the classical averages in it to exist, and its first term is

Φ = (τ²/24) Σ_i ⟨∇_i²V⟩/m_i + O(ħ⁴).   (8)

Here ∇_i² is the Laplacian with respect to the position of nucleus i. The average is taken with the weight exp(−V/k_B T), so it is independent of the masses. In the difference (4) every term with i ≠ s therefore drops out. With a = ⟨∇_s²V⟩ I obtain

ln β_j = (τ²/24) a (x₁ − x_j) + O(ħ⁴),

and (6) gives ln α_j = (τ²/24) Δa (x₁ − x_j) + O(ħ⁴). The substances enter through the factor Δa, which is common to j = 2 and j = 3. If Δa ≠ 0 it cancels from (1):

θ = (1/m₁ − 1/m₂)/(1/m₁ − 1/m₃) + O(ħ²) = θ∞ + O(ħ²).   (9)

I have made no harmonic assumption so far. Equation (9) is a statement about small ħ at fixed T. To turn it into a statement about temperature, and to go beyond the first order, I now add premise (iv).

4. Harmonic molecules

Let K be the matrix of second derivatives of V in Cartesian coordinates at the minimum. It is symmetric and positive semidefinite. Let M be the diagonal matrix of the masses, each repeated three times. The squared angular frequencies ω_i² are the eigenvalues of D = M^(−1/2) K M^(−1/2).

With u = τω, the partition function of one vibration is the geometric series

Σ_v exp[−(v + 1/2)u] = 1/[2 sinh(u/2)],   v = 0, 1, 2, …,

and its classical limit is 1/u. The quotient of the two is exp[−φ(u)], where

φ(u) = ln[sinh(u/2)/(u/2)].   (10)

By the Teller–Redlich product rule, the classical translational, rotational and vibrational factors of a rigid rotor with harmonic vibrations multiply to give the same mass dependence as (3). The remaining factor is exp(−Φ), so that

Φ = Σ_i φ(τω_i).   (11)

Since φ(0) = 0, I may include the zero eigenvalues of translation and rotation and let the sum run over the whole spectrum of D. In (11) ħ and T occur through τ alone. For harmonic molecules the limit of small ħ is thus the limit of high temperature.

5. How the high-temperature limit is approached

Expanding (10) gives φ = u²/24 − u⁴/2880 + O(u⁶), and hence

Φ = (τ²/24) tr D − (τ⁴/2880) tr D² + O(τ⁶).

I divide K into 3 × 3 blocks K_il, one for each pair of nuclei. Then tr D is the sum of tr(K_ii)/m_i, and tr D² is the double sum of tr(K_il K_li)/(m_i m_l). As functions of the inverse mass x on site s,

tr D = ax + const,   tr D² = cx² + 2bx + const,

with

a = tr K_ss,   b = Σ_(l≠s) tr(K_sl K_ls)/m_l,   c = tr(K_ss²).

This a is the Laplacian of section 3 evaluated at the minimum, and it is positive by (iv). I insert the traces in (4) and use x₁² − x_j² = (x₁ − x_j)(x₁ + x_j):

ln β_j = (x₁ − x_j) { aτ²/24 − [2b + c(x₁ + x_j)] τ⁴/2880 + O(τ⁶) }.   (12)

By (6), ln α_j is the same expression with Δa, Δb and Δc in place of a, b and c. For Δa ≠ 0 I take out the first term, which leaves the factor 1 − τ²[2Δb + Δc(x₁ + x_j)]/(120Δa) + O(τ⁴). In the quotient of these factors for j = 2 and j = 3, the terms in Δb and in Δc·x₁ cancel at order τ². The result is

θ = θ∞ [ 1 − (τ²/120)(Δc/Δa)(x₂ − x₃) + O(τ⁴) ].   (13)

So θ tends to θ∞ for any two harmonic substances with Δa ≠ 0. Because x₂ > x₃, the limit is approached from below if Δc/Δa is positive and from above if it is negative.

The condition on Δa cannot be dropped. If Δa = 0, the τ⁴ terms of (12) lead, and θ tends to

θ∞ [2Δb + Δc(x₁ + x₂)]/[2Δb + Δc(x₁ + x₃)],

provided this denominator is not zero. That value differs from θ∞ whenever Δc ≠ 0.

6. Bounds for one substance at any temperature

I want to bound κ without expanding in τ. The tool is a property of traces. Let f be a convex function, let X and Y be real symmetric matrices with spectra in its domain, and let 0 ≤ w ≤ 1. Then

tr f(wX + (1 − w)Y) ≤ w tr f(X) + (1 − w) tr f(Y).   (14)

To prove it, I take orthonormal eigenvectors e_i of wX + (1 − w)Y. The left side is the sum of f(w e_i·Xe_i + (1 − w) e_i·Ye_i). By convexity each term is at most w f(e_i·Xe_i) + (1 − w) f(e_i·Ye_i). The number e_i·Xe_i is a weighted mean of the eigenvalues of X, so Jensen's inequality gives f(e_i·Xe_i) ≤ e_i·f(X)e_i, and likewise for Y. Summing over i gives (14). For a concave f the inequality is reversed.

Now I set C = K^(1/2) M^(−1/2). Since CᵀC = D, the singular values of C are the frequencies ω_i. I shall write Φ as a trace in two ways.

The first way uses CCᵀ = K^(1/2) M⁻¹ K^(1/2). This matrix has the eigenvalues λ_i = ω_i², and it is a constant matrix plus x times a positive semidefinite matrix of trace a. Euler's product for the hyperbolic sine turns (10) into

φ(τ√λ) = Σ_r ln[1 + τ²λ/(4π²r²)],   r = 1, 2, 3, ….

Every term is a strictly increasing, concave function of λ for λ ≥ 0, and so is the sum.

Two things follow. When x decreases, no eigenvalue of CCᵀ rises, by Weyl's monotonicity theorem, and at least one falls, because the trace falls. Hence Φ decreases, L is positive, and κ is well defined. Further, by the reversed form of (14), Φ is a concave function of x. Definition (2) can be rearranged to x₂ = (1 − θ∞)x₁ + θ∞x₃, so concavity gives

Φ(m₂) ≥ (1 − θ∞)Φ(m₁) + θ∞Φ(m₃).

By (4) this reads ln β₂ ≤ θ∞ ln β₃.

The second way uses the symmetric matrix U of twice the size that has zero diagonal blocks and the off-diagonal blocks C and Cᵀ. Its eigenvalues are ±ω_i, and it is a constant matrix plus y times another. Since φ is even, Φ = (1/2) tr φ(τU). The second derivative of φ is

φ″(u) = 1/u² − 1/[4 sinh²(u/2)].

It is positive for u ≠ 0, because |sinh(u/2)| > |u|/2, and it tends to 1/12 at u = 0. So φ is convex, and by (14) Φ is a convex function of y. With y₂ = (1 − θ₀)y₁ + θ₀y₃, again from (2), convexity gives

Φ(m₂) ≤ (1 − θ₀)Φ(m₁) + θ₀Φ(m₃),

which reads ln β₂ ≥ θ₀ ln β₃. Dividing both inequalities by the positive number ln β₃, I have

θ₀ ≤ κ ≤ θ∞.   (15)

Within (i) to (iv) this holds for every force field and at every temperature. The upper bound comes from concavity in the inverse mass, the lower from convexity in its square root.

7. The zero-point regime

By the zero-point regime I mean τω_i ≫ 1 for every vibration, with the rotation still classical as (iii) and (iv) require. I describe it by the limit τ → ∞ of (11). For u > 0, equation (10) can be written

φ(u) = u/2 − ln u + ln[1 − exp(−u)].

The last term vanishes in the limit. Summing over the vibrations, I get from (4)

ln β_j = (τ/2)Ω_j − Σ_i ln[ω_i(m₁)/ω_i(m_j)] + terms that vanish as τ → ∞,   (16)

where Ω_j = Σ_i [ω_i(m₁) − ω_i(m_j)]. The quantity ħΩ_j/2 is the lowering of the zero-point energy on substitution. The first term of (16) grows with τ while the second stays constant, so

κ → Ω₂/Ω₃,   θ → ΔΩ₂/ΔΩ₃,   (17)

the second limit requiring ΔΩ₃ ≠ 0.

For a diatomic molecule with force constant k and a partner atom of inverse mass x_p, the frequency is ω = √(k/μ), where the reduced mass is given by 1/μ = x + x_p. The force constant cancels from Ω₂/Ω₃, and

κ → (1/√μ₁ − 1/√μ₂)/(1/√μ₁ − 1/√μ₃)
  = θ∞ [√(x₁ + x_p) + √(x₃ + x_p)]/[√(x₁ + x_p) + √(x₂ + x_p)].   (18)

For the second form I multiplied each difference of square roots by the corresponding sum. Since x₃ < x₂, this value is smaller than θ∞. It tends to θ₀ for a heavy partner, x_p → 0, and to θ∞ for a light partner, x_p → ∞. Neither bound in (15) can therefore be improved.

For a polyatomic molecule I can define an effective mass μ_i for each mode by ω_i = √(k_i/μ_i), with a fixed constant k_i. Then Ω_j is a sum of differences of 1/√μ_i with the weights √k_i. In this sense inverse square roots of effective masses set the zero-point exponent, and by (15) the value for one substance cannot exceed θ∞.

8. The exponent between two substances

The bounds (15) concern κ, and I still have to pass to θ. By (6) and (7), ln α₃ = L_A − L_B and ln α₂ = κ_A L_A − κ_B L_B. Therefore

θ = (κ_A L_A − κ_B L_B)/(L_A − L_B) = κ_A + (κ_A − κ_B) L_B/(L_A − L_B).   (19)

The weights of κ_A and κ_B add up to one but have opposite signs, because both L are positive. If κ_A ≠ κ_B, then θ lies outside the interval between them. To compare it with θ∞, I define for each substance the deficit d = (θ∞ − κ)L, which by (15) is not negative. Then

θ∞ − θ = (d_A − d_B)/(L_A − L_B).   (20)

So θ is smaller than θ∞ if and only if the substance that concentrates the heavy isotope also has the larger deficit. A sufficient condition, from (19), is L_A > L_B together with κ_A < κ_B.

The condition can fail even in the zero-point regime. I take two diatomic molecules whose partner masses give different values of (18). Those values do not depend on the force constants, while the limit of L_A/L_B is proportional to √(k_A/k_B) and can be given any positive value. By (19), θ then takes every value outside the closed interval between κ_A and κ_B, including values above θ∞ and below θ₀. In the same way, if L_A − L_B changes sign at some temperature where κ_A ≠ κ_B, then θ diverges there, although both ln α₂ and ln α₃ stay finite.

9. Illustration: oxygen between CO₂ and H₂O

I take ¹⁶O, ¹⁷O and ¹⁸O as isotopes 1, 2 and 3, with the given masses 15.994915, 16.999132 and 17.999160 amu. The given masses of carbon and hydrogen are 12 and 1.007825 amu, and their inverses are x_C and x_H. From (2),

θ∞ = 0.53052,   θ₀ = 0.52316.

A is a model of gaseous CO₂, with n = 2, and B is a model of gaseous H₂O, with n = 1. Their shapes and force constants are assumed parameters, so all the numbers that follow belong to these models.

I write the potential as (1/2)ξᵀFξ, where the internal coordinates ξ are obtained from the Cartesian displacements by a matrix J. Then K = JᵀFJ, and the nonzero eigenvalues of D are those of GF, with G = JM⁻¹Jᵀ. A 2 × 2 block of GF with trace p and determinant q contributes

ω² = p/2 ± √(p²/4 − q).   (21)

Model A is a linear, symmetric chain O–C–O with site s at one end. For the two bond stretches F has the assumed diagonal element k = 1600 N/m and the assumed off-diagonal element k′ = 130 N/m. The matching block of G has the diagonal elements x + x_C and x₁ + x_C and the off-diagonal element −x_C. Hence

p = k(x + x₁ + 2x_C) − 2k′x_C,
q = (k² − k′²)[(x + x_C)(x₁ + x_C) − x_C²].

In each of the two transverse directions, the bending coordinate is the sum of the oxygen displacements minus twice the carbon displacement. With the assumed bending constant k_b = 60 N/m, each bend has ω² = k_b(x + 4x_C + x₁). The block K_ss has the eigenvalues k, k_b and k_b.

Model B is a bent, symmetric H–O–H with an assumed bond angle γ given by cos γ = −0.25. Each bond has the assumed stretching constant k_w = 850 N/m. The bending coordinate is the bond length times the change of γ, with the assumed constant f_w = 70 N/m, and I assume no cross terms. I use the sum and the difference of the two stretches, each divided by √2. The difference decouples and has ω² = k_w[x_H + x(1 − cos γ)]. For the sum and the bend, G has the diagonal elements x_H + x(1 + cos γ) and 2[x_H + x(1 − cos γ)] and the off-diagonal element −√2 x sin γ. Hence

p = k_w[x_H + x(1 + cos γ)] + 2f_w[x_H + x(1 − cos γ)],
q = 2k_w f_w x_H(x_H + 2x).

Here K_ss has the eigenvalue k_w(1 + cos γ) + 2f_w(1 − cos γ) along the bisector, k_w(1 − cos γ) across it in the molecular plane, and zero normal to the plane.

I evaluate the frequencies at x = x₁, x₂ and x₃, using (21) for the blocks, and insert them in (11), (4), (7) and (19):

T/K     10³ L_A     10³ L_B     10³ ln α₃     κ_A         κ_B         θ
300     111.6     66.07     45.5     0.52800     0.53003     0.52505
600     38.81     28.18     10.6     0.52921     0.53015     0.52674
1000     15.88     13.66     2.22     0.52990     0.53027     0.52763
1500     7.431     7.100     0.331     0.53021     0.53037     0.52692
2500     2.755     2.844     −0.0885     0.53040     0.53045     0.53199
5000     0.6980     0.7499     −0.0519     0.53049     0.53050     0.53065

Every κ in the table lies between θ₀ and θ∞, as (15) requires. The zero-point limits (17) are κ_A = 0.52662, κ_B = 0.52991 and θ = 0.52366, all three below θ∞.

At the high-temperature end, the eigenvalues of K_ss give a = 1720 N/m for A and a = 1875 N/m for B, and Δc/Δa = −5020 N/m. Since Δa is negative, the heavy isotopes prefer B at high temperature. Since Δc/Δa is negative, (13) says that θ approaches θ∞ from above, and the last two rows do lie above it. In the first four rows ¹⁸O prefers A. The sign of ln α₃ changes at 1930 K, where κ_A is smaller than κ_B, so θ diverges at that temperature.

At 300 K the model has L_A > L_B and κ_A < κ_B, and (19) puts θ below both single-substance exponents. There ln α₂ differs from θ∞ ln α₃ by −0.249 per mil, and the exponent between the model CO₂ and the model H₂O is θ = 0.5250, against the high-temperature limit 0.5305.